\section*{Gauge error of ZORA eigenvalues for a heavy-atom 1s orbital}

\section{The result}

Add a constant $\Delta$ to the potential. A Dirac energy then moves by $\Delta$. An eigenvalue of the zeroth-order regular approximation (ZORA) moves by a different amount,
\begin{equation}
E(\Delta)=E(0)+\Delta\,(1+\kappa)+O(\Delta^2),
\qquad
\kappa\simeq\frac{T}{2c^2}\quad\text{to leading order in }1/c^2 ,
\label{eq:result}
\end{equation}
where $T$ is the nonrelativistic kinetic energy of the orbital. The term $\kappa\Delta$ is the gauge error. For a heavy-atom 1s orbital the leading-order estimate is rough, and $\kappa$ must be taken from its definition, the squared norm of the ZORA small component. For one electron and a point nucleus of charge $Z$,
\begin{equation}
\kappa_{1s}=\frac{1-\gamma}{1+\gamma},\qquad \gamma=\sqrt{1-\frac{Z^2}{c^2}} .
\label{eq:kappa1s}
\end{equation}
At $Z=80$ this gives $\kappa_{1s}=0.104$, while $T/(2c^2)=0.085$. A shift of 1 hartree thus produces an error of 0.104 hartree, or 2.8 eV.

Atomic units are used, so $c\approx137.036$. Energies exclude the electron's rest energy. The potential $V$ is local and multiplies both Dirac components, and $\mathbf p=-i\nabla$.

\section{Where the shift enters}

The Dirac equation for the large component $\phi$ and the small component $\chi$ is
\begin{align}
V\phi+c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\chi&=E\phi, \label{eq:d1}\\
c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\phi+(V-2c^2)\chi&=E\chi. \label{eq:d2}
\end{align}
The second line gives
\begin{equation}
\chi=\frac{c}{2c^2+E-V}\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\phi ,
\end{equation}
and inserting this in the first line gives
\begin{equation}
\Big[V+\boldsymbol\sigma\!\cdot\!\mathbf p\,\frac{c^2}{2c^2+E-V}\,\boldsymbol\sigma\!\cdot\!\mathbf p\Big]\phi=E\phi .
\label{eq:elim}
\end{equation}
Replace $V$ by $V+\Delta$ and $E$ by $E+\Delta$. The difference $E-V$ is unchanged, and $\Delta\phi$ appears on both sides and cancels. The same $\phi$ therefore solves the shifted equation, with energy $E+\Delta$.

ZORA drops $E$ from the denominator, which is reasonable where $|E|\ll 2c^2-V$:
\begin{equation}
\big[V+\boldsymbol\sigma\!\cdot\!\mathbf p\,K\,\boldsymbol\sigma\!\cdot\!\mathbf p\big]\phi=E\phi,
\qquad K=\frac{c^2}{2c^2-V}.
\label{eq:zora}
\end{equation}
Now $V$ stands alone in the denominator, with no $E$ to compensate a shift. Raising the potential raises $K$, and with it the kinetic energy of any fixed orbital.

\section{Simplest case: no force}

Let $V=0$ before the shift. On a plane wave, $K=c^2/(2c^2-\Delta)$ is a number and $(\boldsymbol\sigma\cdot\mathbf p)^2=p^2$. With $T=p^2/2$,
\begin{equation}
E(\Delta)=\Delta+\frac{c^2p^2}{2c^2-\Delta}
=\Delta+\frac{T}{1-\Delta/(2c^2)}
=T+\Delta+\Delta\,\frac{T}{2c^2}+O(\Delta^2).
\label{eq:free}
\end{equation}
To first order the gauge error is $\Delta T/(2c^2)$: the kinetic energy is multiplied by $1+\Delta/(2c^2)$, for $\Delta>0$ as if the mass had become slightly smaller. The error vanishes for $c\to\infty$ at fixed $p$, as it must, because the nonrelativistic kinetic energy does not contain $V$.

\section{Any potential, small shift}

Let $2c^2-V-\Delta>0$ everywhere, and let the level be bound and nondegenerate apart from spin direction. Write $H(\Delta)$ for the ZORA operator with potential $V+\Delta$, and normalize $\langle\phi|\phi\rangle=1$ for each $\Delta$. Differentiating $E=\langle\phi|H|\phi\rangle$ gives
\begin{align}
\frac{dE}{d\Delta}
&=\Big\langle\phi\Big|\frac{\partial H}{\partial\Delta}\Big|\phi\Big\rangle
+\Big\langle\frac{d\phi}{d\Delta}\Big|H\phi\Big\rangle
+\Big\langle H\phi\Big|\frac{d\phi}{d\Delta}\Big\rangle \nonumber\\
&=\Big\langle\phi\Big|\frac{\partial H}{\partial\Delta}\Big|\phi\Big\rangle
+E\,\frac{d}{d\Delta}\langle\phi|\phi\rangle
=\Big\langle\phi\Big|\frac{\partial H}{\partial\Delta}\Big|\phi\Big\rangle ,
\end{align}
since the norm is constant. The shift occurs twice in $H$, in the potential and in $K$:
\begin{equation}
\frac{\partial H}{\partial\Delta}=1+\boldsymbol\sigma\!\cdot\!\mathbf p\,\frac{c^2}{(2c^2-V-\Delta)^2}\,\boldsymbol\sigma\!\cdot\!\mathbf p .
\end{equation}
At $\Delta=0$ this gives $dE/d\Delta=1+\kappa$ with
\begin{equation}
\kappa=\Big\langle\phi\Big|\boldsymbol\sigma\!\cdot\!\mathbf p\,\frac{c^2}{(2c^2-V)^2}\,\boldsymbol\sigma\!\cdot\!\mathbf p\Big|\phi\Big\rangle
=\langle\chi|\chi\rangle,
\qquad
\chi=\frac{c}{2c^2-V}\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\phi .
\label{eq:kappa}
\end{equation}
The relative gauge error $\kappa$ is the squared norm of the ZORA small component, with $\phi$ alone normalized to one. It is positive, so to first order ZORA overreacts to a shift of either sign.

\paragraph{Limit of weak relativity.} Where $|V|\ll2c^2$,
\begin{equation}
\frac{c^2}{(2c^2-V)^2}=\frac{1}{4c^2}\Big(1-\frac{V}{2c^2}\Big)^{-2}
=\frac{1}{4c^2}\Big(1+\frac{V}{c^2}+\dots\Big).
\end{equation}
The first term gives $\kappa\simeq\langle p^2\rangle/(4c^2)=T/(2c^2)$, in agreement with the plane wave. Near a point nucleus this expansion of the integrand fails, since $|V|=2c^2$ at $r=Z/(2c^2)$. For a light atom that radius is a tiny part of the orbital; for $Z=80$ it is 0.0021 bohr, against a nonrelativistic 1s length $1/Z=0.0125$ bohr.

\paragraph{A bound.} Define the ZORA kinetic energy $T_Z=\langle\phi|\boldsymbol\sigma\cdot\mathbf p\,K\,\boldsymbol\sigma\cdot\mathbf p|\phi\rangle$. For $V\le0$,
\begin{equation}
\frac{c^2}{(2c^2-V)^2}=\frac{K}{2c^2-V}\le\frac{K}{2c^2}
\quad\Longrightarrow\quad \kappa\le\frac{T_Z}{2c^2}.
\label{eq:bound}
\end{equation}
For a heavy atom $T_Z$ and the nonrelativistic $T$ differ markedly, as the numbers for $Z=80$ below show, so it matters which one is meant.

\section{The 1s orbital of a heavy one-electron ion}

Take $V=-Z/r$ with $Z<c$, and keep the shift at any size below $2c^2$. Define
\begin{equation}
a=2c^2-\Delta>0,\qquad K=\frac{c^2}{a+Z/r}=\frac{c^2r}{ar+Z}.
\end{equation}

\paragraph{Radial equation.} For an s state, $\phi=R(r)\eta/\sqrt{4\pi}$ with a constant spinor $\eta$. Then $\boldsymbol\sigma\cdot\mathbf p\,R=-i\,\boldsymbol\sigma\cdot\hat{\mathbf r}\,R'$. Put $F=KR'$. Because $\hat{\mathbf r}F(r)$ has no curl,
\begin{equation}
(\boldsymbol\sigma\!\cdot\!\nabla)(\boldsymbol\sigma\!\cdot\!\hat{\mathbf r}\,F)=\nabla\!\cdot(\hat{\mathbf r}F)=F'+\frac{2F}{r}.
\end{equation}
The two factors $-i$ multiply to $-1$, and the ZORA equation becomes
\begin{equation}
-F'-\frac{2F}{r}-\frac{Z}{r}R=(E-\Delta)R .
\label{eq:radial}
\end{equation}

\paragraph{Solution.} Try $R=r^{\gamma-1}e^{-\mu r}$. Then
\begin{equation}
R'=\frac{\gamma-1-\mu r}{r}R,\qquad
F=c^2\,\frac{\gamma-1-\mu r}{ar+Z}\,R .
\end{equation}
The fraction becomes constant if the numerator is proportional to $Z+ar$, which requires $\mu=a(1-\gamma)/Z$. Then $\gamma-1-\mu r=-(1-\gamma)(Z+ar)/Z$, so
\begin{equation}
F=-qR,\qquad q=\frac{c^2(1-\gamma)}{Z}.
\label{eq:F}
\end{equation}
The kinetic term is now
\begin{equation}
-F'-\frac{2F}{r}=q\Big(R'+\frac{2R}{r}\Big)=\Big[\frac{q(1+\gamma)}{r}-q\mu\Big]R .
\end{equation}
Since $1-\gamma^2=Z^2/c^2$, we have $q(1+\gamma)=c^2(1-\gamma^2)/Z=Z$. The $1/r$ terms in Eq.~\eqref{eq:radial} cancel and leave
\begin{equation}
E-\Delta=-q\mu=-\frac{a\,c^2(1-\gamma)^2}{Z^2}=-a\,\frac{(1-\gamma)^2}{1-\gamma^2}
=-(2c^2-\Delta)\,\frac{1-\gamma}{1+\gamma}.
\label{eq:E1s}
\end{equation}
The function has no node and decays for $a>0$; it is the 1s orbital. Collecting the terms in $\Delta$,
\begin{equation}
E(\Delta)=-2c^2\,\frac{1-\gamma}{1+\gamma}+\Delta\Big(1+\frac{1-\gamma}{1+\gamma}\Big).
\label{eq:linear}
\end{equation}
For this potential the law is linear for every $\Delta<2c^2$, with the coefficient of Eq.~\eqref{eq:kappa1s}. As $\Delta\to2c^2$, $a$ and $\mu$ go to zero and the orbital spreads without limit.

The definition \eqref{eq:kappa} gives the same coefficient. The radial part of $\chi$ has magnitude $|F|/c=qR/c$, so
\begin{equation}
\kappa=\frac{q^2}{c^2}=\frac{c^2(1-\gamma)^2}{Z^2}=\frac{1-\gamma}{1+\gamma}.
\end{equation}

\paragraph{Light-atom limit.} Let $x=Z^2/c^2$. Multiplying numerator and denominator of $\kappa$ by $1+\gamma$ gives $\kappa=x/(1+\gamma)^2$. With $\gamma=1-x/2+O(x^2)$,
\begin{equation}
\kappa=\frac{x}{4}\Big(1-\frac{x}{4}+O(x^2)\Big)^{-2}
=\frac{Z^2}{4c^2}\Big(1+\frac{Z^2}{2c^2}+\dots\Big).
\label{eq:light}
\end{equation}
The nonrelativistic orbital $e^{-Zr}$ has $T=\tfrac12\langle(R'/R)^2\rangle=Z^2/2$, so the leading term is $T/(2c^2)$. Because $\gamma<1$, the full $\kappa=x/(1+\gamma)^2$ exceeds $x/4$ for every $0<Z<c$: the nonrelativistic estimate is too small.

\paragraph{With the ZORA kinetic energy.} At $\Delta=0$, use $KR'=-qR$ and integrate by parts. The boundary term $r^2R^2\propto r^{2\gamma}e^{-2\mu r}$ vanishes at both ends. For normalized $R$,
\begin{equation}
T_Z=\int_0^\infty KR'^2r^2dr=-q\int_0^\infty RR'r^2dr
=q\int_0^\infty R^2r\,dr=q\Big\langle\frac1r\Big\rangle .
\end{equation}
The density $r^2R^2\propto r^{2\gamma}e^{-2\mu r}$ gives
\begin{equation}
\Big\langle\frac1r\Big\rangle=\frac{\Gamma(2\gamma)/(2\mu)^{2\gamma}}{\Gamma(2\gamma+1)/(2\mu)^{2\gamma+1}}=\frac{\mu}{\gamma}.
\end{equation}
Equation~\eqref{eq:E1s} gives $q\mu=2c^2\kappa$ at $\Delta=0$. Hence
\begin{equation}
T_Z=\frac{2c^2\kappa}{\gamma},\qquad \kappa=\gamma\,\frac{T_Z}{2c^2},
\label{eq:TZ}
\end{equation}
which obeys the bound \eqref{eq:bound}. This estimate is too large by the factor $1/\gamma$. The two kinetic energies thus enclose the true coefficient from below and above, and both become accurate as $Z/c\to0$.

\section{Numbers for $Z=80$}

Take $\Delta=1$ hartree. Here $Z/c=0.583788$ and $\gamma=0.811906$, so
\begin{equation}
\kappa_{1s}=\frac{1-0.811906}{1+0.811906}=\frac{0.188094}{1.811906}=0.10381 .
\end{equation}
With $2c^2=37557.73$ hartree, the unshifted eigenvalue is $-37557.73\times0.10381=-3898.9$ hartree. Numerical diagonalization with the shift inserted everywhere in $V$ gives
\begin{equation}
E(1)-E(0)=-3897.7652+3898.8691=1.1039\ \text{hartree}.
\end{equation}
The last digit is affected by the rounding of the two energies; the unrounded difference is 1.10381 hartree. Subtracting the legitimate 1 hartree leaves a gauge error of 0.1038 hartree, or 2.82 eV.

The nonrelativistic estimate is $3200/37557.73=0.0852$, which is 18\% below the true coefficient. The ZORA kinetic energy gives $4802.1/37557.73=0.1279$, which is 23\% above it. The nonrelativistic estimate deteriorates with nuclear charge as follows.
\begin{center}
\begin{tabular}{cccc}
$Z$ & $\kappa_{1s}$ & $T/(2c^2)$ & ratio of estimate to $\kappa_{1s}$\\
10 & 0.001335 & 0.001331 & 0.997\\
30 & 0.0123 & 0.0120 & 0.976\\
50 & 0.0357 & 0.0333 & 0.932\\
80 & 0.1038 & 0.0852 & 0.821
\end{tabular}
\end{center}

\section{Other levels of the same ion}

The linear law holds for every bound level of the point-nucleus ion. With $\varepsilon=E-\Delta$, the equation is
\begin{equation}
\Big[\boldsymbol\sigma\!\cdot\!\mathbf p\,\frac{c^2}{a+Z/r}\,\boldsymbol\sigma\!\cdot\!\mathbf p-\frac Zr\Big]\phi=\varepsilon\phi .
\label{eq:family}
\end{equation}
Substitute $\mathbf r=\lambda\tilde{\mathbf r}$, so that $\mathbf p=\tilde{\mathbf p}/\lambda$, and multiply by $\lambda$. The kinetic term becomes
\begin{equation}
\lambda\cdot\frac1{\lambda^2}\,\boldsymbol\sigma\!\cdot\!\tilde{\mathbf p}\,\frac{c^2}{a+Z/(\lambda\tilde r)}\,\boldsymbol\sigma\!\cdot\!\tilde{\mathbf p}
=\boldsymbol\sigma\!\cdot\!\tilde{\mathbf p}\,\frac{c^2}{\lambda a+Z/\tilde r}\,\boldsymbol\sigma\!\cdot\!\tilde{\mathbf p},
\end{equation}
and the potential becomes $-Z/\tilde r$. This is the original equation with $(a,\varepsilon)$ replaced by $(\lambda a,\lambda\varepsilon)$. For a given level, $\varepsilon/a$ is therefore independent of $a$. Comparing $a=2c^2-\Delta$ with $a=2c^2$,
\begin{equation}
\frac{E(\Delta)-\Delta}{2c^2-\Delta}=\frac{E(0)}{2c^2}
\quad\Longrightarrow\quad
E(\Delta)=E(0)+\Delta\Big(1-\frac{E(0)}{2c^2}\Big).
\label{eq:all}
\end{equation}
Thus $\kappa=-E(0)/(2c^2)=|E(0)|/(2c^2)$. In the nonrelativistic limit the Coulomb virial theorem gives $|E|=T$, which restores $T/(2c^2)$.

For 2s at $Z=80$, $\kappa=927.19/37557.73=0.0247$. The errors of 1s and 2s differ, so they do not cancel in the gap: a shift of 1 hartree changes $E_{2s}-E_{1s}$ by $0.0247-0.1038=-0.0791$ hartree. In the Dirac equation the gap does not change. Similarly, if the surroundings of an atom add a nearly constant potential over its 1s orbital, and this potential differs by $\Delta$ between two structures, the ZORA 1s level difference contains the spurious part $\kappa_{1s}\Delta$, provided the added potential also enters $K$. If $K$ is built from a fixed potential that is the same in both structures, then $\partial H/\partial\Delta=1$ and this part is absent.

\section{Repair by scaling}

The energy that ZORA dropped can be restored to first order. Expand the denominator of Eq.~\eqref{eq:elim} in $E$:
\begin{equation}
\frac{c^2}{2c^2+E-V}=\frac{c^2}{2c^2-V}-E\,\frac{c^2}{(2c^2-V)^2}+\dots
\end{equation}
Take the expectation value of the eliminated equation with the ZORA orbital. Calling the improved energy $E_s$ and the ZORA eigenvalue $E$,
\begin{equation}
E_s=E-E_s\kappa\quad\Longrightarrow\quad E_s=\frac{E}{1+\kappa}.
\label{eq:scaled}
\end{equation}
This is scaled ZORA. Let $\kappa(\Delta)$ be evaluated at the shifted potential, so that $dE/d\Delta=1+\kappa$, and write $\kappa'=d\kappa/d\Delta$. Then
\begin{equation}
\frac{dE_s}{d\Delta}=\frac{1+\kappa}{1+\kappa}-\frac{E\kappa'}{(1+\kappa)^2}
=1-\frac{E\kappa'}{(1+\kappa)^2}.
\label{eq:residue}
\end{equation}
The direct error $\kappa$ has cancelled; what remains depends on how $\kappa$ changes with the shift.

\paragraph{Check on the plane wave.} Here $\kappa(\Delta)=c^2p^2/(2c^2-\Delta)^2$, so at $\Delta=0$
\begin{equation}
\kappa'=\frac{2c^2p^2}{(2c^2)^3}=\frac{p^2}{4c^4}=\frac{T}{2c^4}.
\end{equation}
With $E=T$, the leading residue in the slope is $-T^2/(2c^4)$. It is smaller than the original $T/(2c^2)$ by a factor $T/c^2$, but it is not zero.

\paragraph{Check on the ion.} Equation~\eqref{eq:all} is linear, so $\kappa'=0$ and $E_s(\Delta)=E_s(0)+\Delta$. Moreover, $E_s(0)$ is the Dirac energy $E_D$. The eliminated Dirac equation is Eq.~\eqref{eq:family} with $a=2c^2+E_D$ and $\varepsilon=E_D$, and the constant ratio $\varepsilon/a$ gives
\begin{align}
\frac{E_D}{2c^2+E_D}&=\frac{E(0)}{2c^2}, \nonumber\\
E_D\,[2c^2-E(0)]&=2c^2E(0), \nonumber\\
E_D&=\frac{E(0)}{1-E(0)/(2c^2)}=\frac{E(0)}{1+\kappa}.
\end{align}
For 1s at $Z=80$ this is $-3898.8691/1.103810=-3532.19$ hartree, the value found by iterating the eliminated Dirac equation. After the 1 hartree shift, the scaled energy is $-3531.19$ hartree.

\section{A screened nucleus}

In a neutral atom the other electrons raise the potential near the nucleus. A model with this feature is
\begin{equation}
V=-\frac{1+(Z-1)e^{-r/d}}{r}
=-\frac Zr+(Z-1)\frac{1-e^{-r/d}}{r},
\end{equation}
with $Z=80$ and $d=0.2$ bohr. The parameters are round model values, not a calculation for a particular atom. At small $r$, the screening term is
\begin{equation}
(Z-1)\frac{1-e^{-r/d}}{r}=\frac{Z-1}{d}-\frac{(Z-1)r}{2d^2}+\dots,
\end{equation}
so the screening equals $79/0.2=395$ hartree at the nucleus and falls slowly across the 1s orbital. For the unshifted 1s density of the ion, $\mu=2c^2(1-\gamma)/Z=88.3$ and $\langle r\rangle=(2\gamma+1)/(2\mu)=0.0149$ bohr, so the linear term lowers the average by about 15 hartree, to about 380 hartree. The average over the orbital thus lies within 4 per cent of the value at the nucleus. A constant does not change $\kappa$ for the ion, and only the variation of the screening over the orbital can do so. The computed coefficient is 0.1034 instead of 0.1038, and it agrees with the slope obtained from eigenvalues at shifted potentials.

The screening itself therefore acts much like a gauge shift. It raises the ZORA level by $3898.87-3478.70=420.17$ hartree and the Dirac level by $3532.19-3152.82=379.37$ hartree. The difference, 40.8 hartree, is close to the gauge error of a constant 395 hartree, $0.10381\times395=41.0$ hartree. The value at the nucleus, not the average of 380 hartree, is the one to compare. To first order a screening term $W$ moves the ZORA level by $\langle\phi|W|\phi\rangle+\langle\chi|W|\chi\rangle=(1+\kappa)\langle W\rangle$, because $|\chi|\propto R$ for 1s. The Dirac 1s orbital has $a=2c^2+E_D=c^2(1+\gamma)$ and hence $\mu=Z$, while the ZORA exponent is larger by the factor $2/(1+\gamma)=1+\kappa$. Thus $(1+\kappa)\langle r\rangle$ for ZORA equals $\langle r\rangle$ for Dirac. The term linear in $r$ moves both levels equally and drops out of the difference, which leaves $\kappa$ times the constant. This holds as long as $d$ is much larger than the orbital.

Scaling gives $-3152.71$ hartree, 0.11 hartree above the Dirac value, whereas the unscaled eigenvalue is 326 hartree below it. The slope of the scaled energy differs from one by $-6.1\times10^{-5}$, as Eq.~\eqref{eq:residue} predicts. An additional shift of 1 hartree then causes an error of about $6\times10^{-5}$ hartree in magnitude, against 0.103 hartree without scaling. In this model scaling removes nearly all of the gauge error, but the exact cancellation found for the point-nucleus ion is lost. The numerical check checks the first-order law, the closed ion formulas and this residue numerically.

\section*{Computed values}
\begin{verbatim}
speed of light c = 137.035999 a.u.
2c^2 = 37557.730 hartree
1 hartree = 27.211386 eV
One-electron ion: Z = 80, shift = 1.0 hartree
Z/c = 0.583788, gamma = 0.811906
1s ZORA energy = -3898.8691 hartree
1s ZORA energy after shift = -3897.7652 hartree
1s Dirac energy = -3532.1921 hartree
1s scaled ZORA energy = -3532.1921 hartree
1s scaled ZORA after shift = -3531.1921 hartree
1s kappa (small-component norm) = 0.103810
1s gauge error = 0.103810 hartree
1s gauge error = 2.8248 eV
nonrelativistic T = 3200.0 hartree
nonrelativistic T/(2c^2) = 0.085202
ZORA kinetic energy T_Z = 4802.1189 hartree
T_Z/(2c^2) = 0.127860
2s ZORA energy = -927.1857 hartree
2s Dirac energy = -904.8478 hartree
2s gauge error = 0.024687 hartree
change of gap E(2s)-E(1s) = -0.079123 hartree
Z, gauge error per unit shift, T/(2c^2), estimate/error:
   10  0.001335  0.001331  0.9973
   30  0.012278  0.011982  0.9759
   50  0.035701  0.033282  0.9322
   80  0.103810  0.085202  0.8208
Screened model: Z = 80, d = 0.2 bohr
screening potential at nucleus = 395.0 hartree
screened 1s ZORA energy = -3478.6974 hartree
screened 1s Dirac energy = -3152.8201 hartree
screened 1s scaled ZORA energy = -3152.7145 hartree
screened 1s kappa = 0.103398
screened 1s slope dE/dShift - 1 = 0.103398
screened 1s T_Z/(2c^2) = 0.126042
scaled ZORA slope - 1 = -6.147e-05
scaled ZORA slope - 1 from formula = -6.147e-05
\end{verbatim}
